**Peierls barrier and diffusion of a crowdion cluster in bcc iron**

**PROBLEM**

A cluster of N = 19 parallel ⟨111⟩ crowdions in bcc Fe glides along its common axis. Each crowdion is an extra atom spread over one close-packed row. Describe a row by the Frenkel–Kontorova chain

E = Σₙ [ (K/2)(uₙ₊₁ − uₙ)² + (V₀/2)(1 − cos(2πuₙ/b)) ],

where uₙ is the displacement of atom n from its site nb. The neighbouring rows enter through V₀.

Data:
- Elastic constants at 300 K (compiled values, Xianwei Sha 2006): C₁₁ = 232.2 GPa, C₁₂ = 135.6 GPa, C₄₄ = 117 GPa.
- Atomic mass: m = 55.845 amu.
- Assumed model parameters: row spacing b = 0.25 nm, substrate height V₀ = 0.6 eV, friction rate γ = 10¹³ s⁻¹.
- Temperatures: 300 K and 3 K. All model parameters are kept the same at both.

Premises:
- The springs carry the whole energy of a uniform uniaxial strain along ⟨111⟩.
- Each crowdion keeps its continuum profile while it moves.
- All N crowdions move in step, with the same position relative to the sites of their own rows. Their mutual energy does not depend on the common position.
- The motion is classical.

Find:
(a) the spring constant K and the half-width parameter ξ, in units of b;
(b) the Peierls barrier E_P of one crowdion;
(c) the temperature at which kT equals the cluster barrier;
(d) the diffusion coefficient D of the cluster at both temperatures;
(e) the factor by which E_P falls if V₀ is halved at fixed K.

**SOLUTION**

**(a) Stiffness and width**

The longitudinal modulus along ⟨111⟩ of a cubic crystal is

C_L = (C₁₁ + 2C₁₂ + 4C₄₄)/3 = 324 GPa.

In the bcc lattice b = √3 a/2 and the volume per atom is a³/2, so a row occupies the cross-section

A = 4b²/(3√3) = 0.0481 nm².

Equating the strain energies per atom, ½Kb²ε² = ½C_L ε² Ab, gives

K = C_L A/b = 62.3 N/m.

Let φ = 2πu/b. Force balance, with the second difference replaced by a second derivative in n, reads

φ″ = sin φ/ξ², ξ = (b/π)√(K/(2V₀)) = 1.43.

The crowdion solution centred at n₀ is

φ = 4 arctan exp[−(n − n₀)/ξ].

It takes u from b on the left to 0 on the right, which compresses the row by one extra atom.

**(b) Peierls barrier**

Insert this profile into the discrete sum. For an even function f, Poisson summation gives

Σₙ f(n − n₀) = f̂₀ + 2 Σₖ₌₁ f̂ₖ cos(2πkn₀), f̂ₖ = ∫ f(x) cos(2πkx) dx.

Integrals without limits run over the whole real axis. The one integral needed follows from the residues at y = iπ/2 ± a:

∫ cos(qy) dy / [cosh(y + a) cosh(y − a)] = 2π sin(qa) / [sinh(2a) sinh(πq/2)].

*Substrate energy.* Since 1 − cos φ = 2 sech²(x/ξ), with x = n − n₀, each atom contributes V₀ sech²(x/ξ). Taking a → 0 and q = 2πkξ, the k = 1 term is

+[4π²V₀ξ²/sinh(π²ξ)] cos(2πn₀).

*Spring energy.* Because Kb² = 2π²V₀ξ², each spring contributes (V₀ξ²/4)Δ², where

Δ(x) = φ(x + ½) − φ(x − ½) = ∫ φ′(x + t) dt, with t from −½ to ½, and φ′(x) = −(2/ξ) sech(x/ξ).

Write Δ² as a double integral over t and t′, and set r = t − t′ and c = (t + t′)/2. The k = 1 transform of sech[(x + t)/ξ] sech[(x + t′)/ξ] is

2πξ cos(2πc) sin(πr) / [sinh(r/ξ) sinh(π²ξ)].

Integrating over c at fixed r replaces cos(2πc) by sin(π|r|)/π. The transform of Δ² is therefore 8S/sinh(π²ξ), with

S = (2/ξ) ∫₀¹ sin²(πr)/sinh(r/ξ) dr = 2.40.

The springs are centred midway between atoms, which reverses the sign of the k = 1 term:

−[4V₀ξ²S/sinh(π²ξ)] cos(2πn₀).

*Sum.* Harmonic k carries the factor 1/sinh(kπ²ξ) in both parts. Keeping k = 1,

E(n₀) = E₀ + (E_P/2) cos(2πn₀),

**E_P = 8V₀ξ²(π² − S)/sinh(π²ξ) ≈ 16V₀ξ²(π² − S) exp(−π²ξ).**

Here S < π², so E_P is positive. The energy is highest with the centre on an atom and lowest with it midway between two atoms. Numerically,

E_P = 8 × 0.6 eV × (1.43)² × (π² − 2.40) / sinh(14.1) = 0.106 meV.

**(c) Crossover temperature**

Crowdions moving in step add their barriers:

N E_P = 19 × 0.106 meV = 2.02 meV,

T× = N E_P/k = 23.5 K.

**(d) Diffusion coefficient**

*Effective mass.* If the centre moves at speed v, atom n moves at speed (v/2π)|φ′(n − n₀)|. The k = 0 term of Σφ′² is 8/ξ, so the kinetic energy ½m*v² of one crowdion has

m* = 2m/(π²ξ) = 7.90 amu.

The cluster mass is M = Nm* = 150 amu.

*Damping check.* The angular frequency at the bottom of a well is

ω₀ = √(2π²E_P/(m*b²)) = 6.41 × 10¹¹ s⁻¹,

which is below γ/10. At 300 K the thermal velocity decays over the length

√(kT/M)/γ = 0.0129 nm,

which is below b/10, and this length is shorter still at 3 K. The motion is treated as overdamped.

*Formula.* Without a barrier, the Einstein relation gives D₀ = kT/(Mγ). For overdamped motion in a periodic potential U, the Lifson–Jackson formula gives

D = D₀ / [⟨exp(U/kT)⟩⟨exp(−U/kT)⟩],

with averages over one period. For U = (N E_P/2) cos(2πn₀) both averages equal the modified Bessel function I₀(z), so

**D = [kT/(Nm*γ)] / I₀(z)², z = N E_P/(2kT).**

The two limits are:
- kT ≫ N E_P: I₀ → 1 and D → kT/(Nm*γ), which is friction-limited.
- kT ≪ N E_P: I₀² → exp(2z)/(2πz) and D → D₀ (πN E_P/kT) exp(−N E_P/kT), which has an Arrhenius exponential.

At T× itself, D/D₀ = 0.884, so the change between the regimes is gradual.

*At 300 K:* kT = 25.9 meV, more than ten times N E_P, and z = 0.0391. Then

D₀ = 1.66 × 10⁻⁹ m²/s and D = 1.66 × 10⁻⁹ m²/s.

The two agree within one part in a thousand, so friction sets the diffusion.

*At 3 K:* kT = 0.259 meV and z = 3.91. Then

D₀ = 1.66 × 10⁻¹¹ m²/s and D = 1.51 × 10⁻¹³ m²/s.

The low-temperature limit gives 1.63 × 10⁻¹³ m²/s, within a tenth of this D. The barrier now controls the motion.

**(e) Halved substrate height**

At fixed K the product V₀ξ² = Kb²/(2π²) does not change, while ξ grows by √2 to 2.03. The barrier becomes

E_P′ = 3.04 × 10⁻⁴ meV,

so it falls by a factor of 351. Apart from the small change of S to 2.42, this fall comes from the factor 1/sinh(π²ξ).

**ANSWERS (for the model cluster)**

(a) K = 62.3 N/m, ξ = 1.43
(b) E_P = 0.106 meV
(c) T× = 23.5 K
(d) D = 1.66 × 10⁻⁹ m²/s at 300 K and 1.51 × 10⁻¹³ m²/s at 3 K
(e) a factor of 351